**Nonlocal resistance of a narrow spin-Hall strip**

The program tests the formula R_nl = θ²w/(2σλ)·exp(−x/λ), where w is the strip width, σ the sheet conductivity, θ the spin Hall angle, λ the spin diffusion length and x the distance between current and voltage contacts. It solves the two-channel drift-diffusion equations in the plane with finite elements. It asserts that the spin part of the voltage follows the square of θ, decays over λ and agrees with the finite-width formula. Further assertions cover the ohmic background, the spin accumulation, the full Fourier solution, the narrow-strip formula at larger θ, and the distance at which the ohmic and spin signals are equal. For side arms 0.1 µm wide, a one-dimensional model asserts that the drain of spin into the arms lowers the accumulation at the probe by more than 15 % while changing the voltage by less than 3 %. This model is good only to several per cent, so it does not fix the sign of the voltage change, and it does not carry over to arms as wide as the strip. For rough graphene-like values (1500 Ω per square, w = 0.3 µm, λ = 1 µm, θ = 0.03) the output gives 27.4 mΩ at 2 µm from the narrow formula and 27.8 mΩ from the two-dimensional solution. The ohmic and spin parts are equal at about 0.97 µm.

## Program and output

```python
# Result under test: nonlocal resistance of a narrow spin-Hall strip,
#   R_nl = theta^2 * w / (2 * sigma * lam) * exp(-x / lam)
# w: strip width, sigma: sheet conductivity, lam: spin diffusion length,
# theta: spin Hall angle, x: distance between current and voltage contacts.
# Current enters at the lower edge and leaves at the upper edge at x = 0;
# the voltage is lower edge minus upper edge at x.
# Solvers use lengths in units of lam and resistances in units of 1/sigma.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy import constants as const


def narrow(x, w, theta):
    return theta**2 * w / 2 * np.exp(-x)


def ohmic(x, w):
    return 4 / np.pi * np.arctanh(np.exp(-np.pi * x / w))


def pole_term(x, w, theta):
    return 2 * theta**2 / w * np.tan(w / 2)**2 * np.exp(-x)


def narrow_any_theta(x, w, theta):
    s = np.sqrt(1 + theta**2)
    return theta**2 * w / (2 * s**3) * np.exp(-x / s)


def full_fourier(x, w, theta):
    """Inverse Fourier transform of the full solution for any w and theta.
    The part without spin relaxation is ohmic/(1+theta^2); the rest is
    integrated numerically."""
    def rest(k):
        k = max(k, 1e-9)
        q = np.sqrt(k * k + 1)
        t = np.tanh(k * w / 2)
        g = k * t / (q * np.tanh(q * w / 2))
        return 2 * t / k * (1 - g) / ((1 + theta**2) * (1 + theta**2 * g))
    val = quad(rest, 0, np.inf, weight='cos', wvar=x,
               epsabs=1e-9, limlst=300, limit=300)[0]
    return ohmic(x, w) / (1 + theta**2) + theta**2 * val / np.pi


def line_matrices(n, h):
    """Stiffness, mass and first-derivative matrices of linear elements."""
    one = np.ones(n - 1)
    d = np.full(n, 2.0)
    d[[0, -1]] = 1.0
    stiff = sp.diags([-one, d, -one], [-1, 0, 1]) / h
    mass = sp.diags([one, 2 * d, one], [-1, 0, 1]) * h / 6
    e = np.zeros(n)
    e[0], e[-1] = -0.5, 0.5
    deriv = sp.diags([-0.5 * one, e, 0.5 * one], [-1, 0, 1])
    return stiff, mass, deriv


X_LEFT, X_RIGHT, HX, NY = -5.0, 7.0, 0.02, 21


def strip_fem(w, theta):
    """Two-channel drift-diffusion in the plane, solved for the spin-up and
    spin-down potentials; returns edge voltage and width-averaged spin
    accumulation on the x grid."""
    nx = int(round((X_RIGHT - X_LEFT) / HX)) + 1
    kx, mx, cx = line_matrices(nx, HX)
    ky, my, cy = line_matrices(NY, w / (NY - 1))
    lap = sp.kron(kx, my) + sp.kron(mx, ky)
    hall = sp.kron(cx, cy.T) - sp.kron(cx.T, cy)
    flip = sp.kron(mx, my) / 2
    a = sp.bmat([[lap + theta * hall + flip, -flip],
                 [-flip, lap - theta * hall + flip]]).tocsc()
    n = nx * NY
    # fixes the free constant of the potential; carries no current
    a = a + sp.csc_matrix(([1.0], ([0], [0])), shape=a.shape)
    src = np.zeros(n)
    i0 = int(round(-X_LEFT / HX)) * NY
    src[i0], src[i0 + NY - 1] = 1.0, -1.0
    sol = spsolve(a, np.concatenate([src, src]))
    up, down = sol[:n].reshape(nx, NY), sol[n:].reshape(nx, NY)
    phi, mus = (up + down) / 2, (up - down) / 2
    weight = np.ones(NY)
    weight[[0, -1]] = 0.5
    return phi[:, 0] - phi[:, -1], mus @ weight / weight.sum()


def at(x):
    return int(round((x - X_LEFT) / HX))


def contacts_1d(dist, w, c, drain):
    """One-dimensional spin diffusion with contacts of width c; if drain is
    True, two long side arms per contact take up spin. Returns the mean
    gradient (signal) and the accumulation at the probe, for
    theta*I/sigma = 1."""
    h = 0.002
    x = np.arange(-4000, 5001) * h
    face = x[:-1] + h / 2
    cover = sum(np.clip((c / 2 - abs(x - p)) / h + 0.5, 0, 1)
                for p in (0.0, dist))
    loss = 1 + (2 / w * cover if drain else 0 * cover)
    drive = np.where(abs(face) < c / 2, 1 / c, 0.0)
    ab = np.zeros((3, x.size))
    ab[0, 1:] = ab[2, :-1] = -1 / h
    ab[1] = 2 / h + loss * h
    ab[1, [0, -1]] -= 1 / h
    rhs = np.zeros(x.size)
    rhs[:-1] += drive
    rhs[1:] -= drive
    mu = solve_banded((1, 1), ab, rhs)
    probe = abs(face - dist) < c / 2
    return np.mean((np.diff(mu) / h)[probe]), mu[np.argmin(abs(x - dist))]


# ---------- example inputs (rough values, proximitized graphene) ----------
r_sheet = 1500.0        # ohm
lam_um = 1.0            # micrometre
w_um = 0.3              # micrometre
theta = 0.03
dist_um = 2.0           # micrometre
current = 1e-6          # A
temp = 300.0            # K
density = 2e16          # 1/m^2
v_fermi = 1e6           # m/s
arm_um = 0.1            # micrometre
r_leads = 5000.0        # ohm, assumed between the voltage terminals; long arms of width arm_um have far more
b_stray = 1e-3          # T
w, L, c = w_um / lam_um, dist_um / lam_um, arm_um / lam_um

# ---------- tests against the two-dimensional solution ----------
v0, _ = strip_fem(w, 0.0)
v1, mus1 = strip_fem(w, theta)
v2, _ = strip_fem(w, 2 * theta)
v3, _ = strip_fem(w, 0.3)
spin1, spin2 = v1 - v0, v2 - v0

assert abs(v0[at(0.3)] / ohmic(0.3, w) - 1) < 0.03
for x in (1.0, 1.5, 2.0, 3.0):
    assert abs(v3[at(x)] / full_fourier(x, w, 0.3) - 1) < 3e-3
    # neglected: higher orders in theta, far ends of the finite strip
    assert abs(spin1[at(x)] / pole_term(x, w, theta) - 1) < 6e-3
power = np.log2(spin2[at(L)] / spin1[at(L)])
decay = 1.5 / np.log(spin1[at(1.5)] / spin1[at(3.0)])
assert abs(power - 2) < 0.01
assert abs(decay - 1) < 5e-3
# accumulation: odd in x, amplitude theta/2, up to width corrections
for x in (-1.0, 1.0):
    expect = -theta / 2 * np.sign(x) * np.exp(-abs(x))
    assert abs(mus1[at(x)] / expect - 1) < 0.02

# ---------- tests of the Fourier-space results ----------
for wt in (0.4, 1.0):
    xt = 4.0 if wt > 0.5 else 2.0
    got = full_fourier(xt, wt, 0.01) - ohmic(xt, wt)
    assert abs(got / pole_term(xt, wt, 0.01) - 1) < 3e-3
for th in (0.2, 0.5):
    got = full_fourier(2.0, 0.05, th)
    assert abs(got / narrow_any_theta(2.0, 0.05, th) - 1) < 2e-3

# ---------- crossover between ohmic and spin signal ----------
cross = np.log(8 / (np.pi * theta**2 * w)) / (np.pi / w - 1)
root = brentq(lambda x: np.log(ohmic(x, w) / narrow(x, w, theta)), 0.1, 3)
assert abs(cross / root - 1) < 1e-3

# ---------- contacts of finite width, with and without spin drain ----------
ideal = np.exp(-L) / 2
sig_plain, mu_plain = contacts_1d(L, w, c, False)
sig_drain, mu_drain = contacts_1d(L, w, c, True)
assert abs(sig_plain / ideal / (np.sinh(c / 2) / (c / 2))**2 - 1) < 1e-3
assert abs(sig_drain / sig_plain - 1) < 0.03
assert mu_drain / mu_plain < 0.85

# ---------- material scales ----------
# zero-temperature relations; at 300 K and this density the diffusion constant
# and mean free path are about 4 % larger, the spin lifetime about 4 % shorter
e, hbar, kB = const.e, const.hbar, const.k
k_f = np.sqrt(np.pi * density)
e_f = hbar * v_fermi * k_f
dos = 2 * e_f / (np.pi * (hbar * v_fermi)**2)
diff = 1 / (r_sheet * e**2 * dos)
mfp = 2 * diff / v_fermi
assert abs(mfp * r_sheet * 2 * e**2 * k_f / const.h - 1) < 1e-6
tau_s = (lam_um * 1e-6)**2 / diff
mu_b = const.physical_constants['Bohr magneton'][0]
angle = 2 * mu_b * b_stray * tau_s / hbar
noise = np.sqrt(4 * kB * temp * r_leads)
mobility = 1e4 / (r_sheet * density * e)

# ---------- output ----------
r_nl = r_sheet * narrow(L, w, theta)
print(f"sheet resistance            {r_sheet:.0f} ohm")
print(f"strip width                 {w_um:.2f} um")
print(f"spin diffusion length       {lam_um:.2f} um")
print(f"spin Hall angle             {theta:.3f}")
print(f"probe distance              {dist_um:.2f} um")
print(f"current                     {current*1e6:.2f} uA")
print(f"prefactor of R_nl           {1e3*r_sheet*theta**2*w/2:.1f} mohm")
print(f"exp(-x/lam)                 {np.exp(-L):.4f}")
print(f"R_nl, narrow formula        {1e3*r_nl:.2f} mohm")
print(f"voltage at probes           {1e9*r_nl*current:.2f} nV")
mu_inj = theta * current * r_sheet / 2
print(f"|spin accumulation| at x=0+ {1e6*mu_inj:.2f} uV")
print(f"|spin accumulation| at probe {1e6*mu_inj*np.exp(-L):.2f} uV")
print("distance um | ohmic mohm | narrow formula mohm | 2D spin part mohm")
for x in (1.0, 1.5, 2.0, 3.0):
    print(f"  {x*lam_um:.1f} | {1e3*r_sheet*ohmic(x, w):.3e} | "
          f"{1e3*r_sheet*narrow(x, w, theta):.2f} | "
          f"{1e3*r_sheet*spin1[at(x)]:.2f}")
print(f"2D: power of theta          {power:.4f}")
print(f"2D: decay length            {decay*lam_um:.4f} um")
print(f"ohmic = spin at distance    {cross*lam_um:.3f} um")
print(f"finite-width factor         {(np.tan(w/2)/(w/2))**2:.4f}")
ft = narrow_any_theta(L, w, theta) / narrow(L, w, theta)
print(f"finite-theta factor         {ft:.5f}")
print(f"side-arm width              {arm_um:.2f} um")
print(f"contact-width factor, no drain   {sig_plain/ideal:.4f}")
print(f"contact factor with spin drain   {sig_drain/ideal:.4f}")
print(f"accumulation at probe, drain/no drain {mu_drain/mu_plain:.3f}")
print(f"carrier density             {density*1e-4:.1e} cm^-2")
print(f"Fermi velocity              {v_fermi:.1e} m/s")
print(f"mobility                    {mobility:.0f} cm2/Vs")
print(f"mean free path              {mfp*1e9:.1f} nm")
print(f"mean free path / width      {mfp*1e6/w_um:.3f}")
print(f"Fermi energy                {e_f/e:.3f} eV")
print(f"temperature                 {temp:.0f} K")
print(f"Fermi energy / kT           {e_f/(kB*temp):.2f}")
print(f"diffusion constant          {diff*1e4:.0f} cm2/s")
print(f"spin lifetime               {tau_s*1e12:.1f} ps")
print(f"stray field                 {b_stray*1e3:.1f} mT")
print(f"precession angle in lifetime {angle:.4f} rad")
print(f"voltage-terminal resistance {r_leads:.0f} ohm")
print(f"thermal noise in 1 Hz       {noise*1e9:.2f} nV")
print("all good")
```

Output:

```
sheet resistance            1500 ohm
strip width                 0.30 um
spin diffusion length       1.00 um
spin Hall angle             0.030
probe distance              2.00 um
current                     1.00 uA
prefactor of R_nl           202.5 mohm
exp(-x/lam)                 0.1353
R_nl, narrow formula        27.41 mohm
voltage at probes           27.41 nV
|spin accumulation| at x=0+ 22.50 uV
|spin accumulation| at probe 3.05 uV
distance um | ohmic mohm | narrow formula mohm | 2D spin part mohm
  1.0 | 5.409e+01 | 74.50 | 75.50
  1.5 | 2.878e-01 | 45.18 | 45.84
  2.0 | 1.532e-03 | 27.41 | 27.81
  3.0 | 4.337e-08 | 10.08 | 10.23
2D: power of theta          1.9980
2D: decay length            1.0002 um
ohmic = spin at distance    0.966 um
finite-width factor         1.0152
finite-theta factor         0.99955
side-arm width              0.10 um
contact-width factor, no drain   1.0008
contact factor with spin drain   0.9915
accumulation at probe, drain/no drain 0.751
carrier density             2.0e+12 cm^-2
Fermi velocity              1.0e+06 m/s
mobility                    2081 cm2/Vs
mean free path              34.3 nm
mean free path / width      0.114
Fermi energy                0.165 eV
temperature                 300 K
Fermi energy / kT           6.38
diffusion constant          172 cm2/s
spin lifetime               58.3 ps
stray field                 1.0 mT
precession angle in lifetime 0.0102 rad
voltage-terminal resistance 5000 ohm
thermal noise in 1 Hz       9.10 nV
all good
```
